# Why same-sense domain walls compress while opposite-sense walls annihilate: test program

```python
# RESULT UNDER TEST: two magnetic domain walls in a strip with easy axis x and
# hard axis z. For planar magnetization the pair energy at reversed length D is
#   same rotation sense:     8 sqrt(AK) coth(D/2Delta)   (repels, 360-degree wall)
#   opposite rotation sense: 8 sqrt(AK) tanh(D/2Delta)   (falls to zero)
# and the 360-degree wall survives only up to a finite field, because the
# magnetization can leave the plane over the hard axis.
# A exchange stiffness, K easy-axis constant, KH hard-axis constant,
# Delta = sqrt(A/K), kappa = KH/K, h = M B/(2K), D = (1/2) integral of (1 - m_x).
# Reduced units: length Delta, energy per cross-section sqrt(AK).
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import k0

# ---------- inputs: permalloy-like strip, rough typical values ----------
A = 13e-12            # J/m
M = 800e3             # A/m
WIDTH, THICK = 40.0, 5.0   # nm
TEMP = 300.0          # K

nodes, weights = np.polynomial.legendre.leggauss(200)
nodes, weights = 0.5 * (nodes + 1), 0.5 * weights


def face_factor(k, gap, height):
    """Demagnetizing factor at wavevector k (1/nm) along the strip, for
    magnetization pointing across 'gap', charged faces of size 'height'."""
    u = height * nodes**3
    du = 3 * height * nodes**2 * weights
    far = np.sqrt(u**2 + gap**2)
    f = np.empty((k.size, u.size))
    zero = k == 0
    f[zero] = 2 * np.log(far / u)
    kk = k[~zero][:, None]
    f[~zero] = 2 * (k0(kk * u) - k0(kk * far))
    return f @ ((height - u) * du) / (np.pi * gap * height)


k_zero = np.array([0.0])
NY = face_factor(k_zero, WIDTH, THICK)[0]
NZ = face_factor(k_zero, THICK, WIDTH)[0]
assert abs(NY + NZ - 1) < 1e-6

# longitudinal factor from its own volume charges, against the sum rule
k_test = 0.1
y, z = WIDTH * nodes**3, THICK * nodes**3
wy = 3 * WIDTH * nodes**2 * weights * (WIDTH - y)
wz = 3 * THICK * nodes**2 * weights * (THICK - z)
charge_sum = wy @ k0(k_test * np.hypot(y[:, None], z[None, :])) @ wz
nx_direct = 2 * k_test**2 / (np.pi * WIDTH * THICK) * charge_sum
k_arr = np.array([k_test])
nx_rule = 1 - face_factor(k_arr, WIDTH, THICK)[0] - face_factor(k_arr, THICK, WIDTH)[0]
assert abs(nx_direct - nx_rule) < 1e-5

K_DIPOLE = 0.5 * sc.mu_0 * M**2
K = K_DIPOLE * NY
KH = K_DIPOLE * (NZ - NY)
KAPPA = KH / K
DELTA = np.sqrt(A / K) * 1e9                       # nm
B_K = 2 * K / M * 1e3                              # mT
AREA = WIDTH * THICK * 1e-18                       # m^2
UNIT = np.sqrt(A * K) * AREA / sc.e                # eV
LOCAL = np.array([[0.0], [1.0], [1.0 + KAPPA]])


def nonlocal_kernel(n, dx):
    k = 2 * np.pi * np.fft.rfftfreq(n, dx)
    ny = face_factor(k, WIDTH, THICK)
    nz = face_factor(k, THICK, WIDTH)
    return np.array([1 - ny - nz, ny, nz]) / NY


def energy_gradient(flat, kernel, d, h):
    """Energy of free unit vectors on a periodic line, spacing d."""
    v = flat.reshape(3, -1)
    norm = np.sqrt((v**2).sum(0))
    m = v / norm
    step = np.roll(m, -1, 1) - m
    dip = np.fft.irfft(kernel * np.fft.rfft(m, axis=1), n=m.shape[1], axis=1)
    e = (step**2).sum() / d + d * (m * dip).sum() + 2 * h * d * (1 - m[0]).sum()
    g = 2 * (np.roll(step, 1, 1) - step) / d + 2 * d * dip
    g[0] -= 2 * h * d
    g = (g - m * (m * g).sum(0)) / norm
    return e, g.ravel()


def relax(m, kernel, d, h):
    """Minimize; restart from unit length until the true gradient is small
    (long vectors shrink the gradient that the minimizer sees)."""
    for _ in range(12):
        m = m / np.sqrt((m**2).sum(0))
        r = minimize(energy_gradient, m.ravel(), args=(kernel, d, h), jac=True,
                     method="L-BFGS-B",
                     options=dict(maxiter=4000, maxfun=6000, ftol=1e-14,
                                  gtol=1e-6, maxcor=20))
        m = r.x.reshape(3, -1)
        m = m / np.sqrt((m**2).sum(0))
        e, g = energy_gradient(m.ravel(), kernel, d, h)
        if abs(g).max() < 1e-5:
            break
    assert abs(g).max() < 1e-4
    return m, e


def pair(x, D, sense):
    """Planar wall pair, sense +1 same rotation, -1 opposite rotation."""
    a = D / 2
    w = np.tanh(a) if sense > 0 else 1 / np.tanh(a)
    th = 2 * np.arctan(np.exp(x / w + a)) + sense * 2 * np.arctan(np.exp(x / w - a))
    return np.array([np.cos(th), np.sin(th), 0 * th])


def kick(m):
    """Small push out of the plane, of one sign over the whole wall pair."""
    out = m.copy()
    out[2] += 0.02 * (1 - m[0])
    return out


def reversed_length(m, d):
    return 0.5 * d * (1 - m[0]).sum()


def mesh(n, dx):
    return (np.arange(n) - n // 2) * dx


# ---------- pair energies from the definition ----------
n_fine, d_fine = 4096, 80 / 4096
x_fine = mesh(n_fine, d_fine)
for D in (1.0, 2.0, 4.0):
    for sense, law in ((1, 8 / np.tanh(D / 2)), (-1, 8 * np.tanh(D / 2))):
        m = pair(x_fine, D, sense)
        e = energy_gradient(m.ravel(), LOCAL, d_fine, 0.0)[0]
        assert abs(e / law - 1) < 2e-3
        assert abs(reversed_length(m, d_fine) / D - 1) < 2e-3

# ---------- free relaxation under a compressing field ----------
N, DX = 512, 2.0
d = DX / DELTA
x = mesh(N, DX) / DELTA
for h in (0.1, 1.0):
    D_law = 2 * np.arcsinh(1 / np.sqrt(h))
    m, e = relax(kick(pair(x, 1.2 * D_law, 1)), LOCAL, d, h)
    D_num = reversed_length(m, d)
    e_law = 8 * (np.sqrt(1 + h) + h * np.arcsinh(1 / np.sqrt(h)))
    assert abs(D_num / D_law - 1) < 0.01
    assert abs(e / e_law - 1) < 0.01
    assert abs((e - 4 * h * D_num) * np.tanh(D_law / 2) / 8 - 1) < 0.01

m, e = relax(kick(pair(x, 4.0, -1)), LOCAL, d, 0.0)
assert m[0].min() > 0.99 and e < 1e-3      # opposite senses: nothing is left


# ---------- stability against leaving the plane ----------
def out_of_plane_levels(h, n=4000):
    a = np.arcsinh(1 / np.sqrt(h))
    half = (a + 12) * np.tanh(a)
    g = np.linspace(-half, half, n)
    s = g[1] - g[0]
    c = pair(g, 2 * a, 1)[0]
    V = 2 * c**2 - 1 + 3 * h * c - 2 * h
    return eigh_tridiagonal(V + 2 / s**2, -np.ones(n - 1) / s**2,
                            eigvals_only=True, select="i", select_range=(0, 1))


def trial_depth(h):
    top = quad(lambda c: (1 - c * c) * np.sqrt(c * c + h), 0, 1)[0]
    return 4 * h * top / quad(lambda c: np.sqrt(c * c + h), 0, 1)[0]


assert abs(out_of_plane_levels(0.5)[1]) < 1e-3     # rotation about the easy axis
ratios = {}
for h in (0.01, 0.1, 1.0, 10.0, 1000.0):
    depth = -out_of_plane_levels(h)[0]
    ratios[h] = depth / h
    assert depth > trial_depth(h) * (1 - 1e-3)
    assert 2 < ratios[h] < 3.001
assert abs(ratios[0.01] - 2) < 0.15 and abs(ratios[1000.0] - 3) < 0.02


def limit_field(n):
    return brentq(lambda h: KAPPA + out_of_plane_levels(h, n)[0],
                  KAPPA / 4, KAPPA, xtol=1e-8)


h_c = limit_field(4000)
h_c_shift = limit_field(8000) - h_c
h_trial = brentq(lambda h: KAPPA - trial_depth(h), KAPPA / 4, KAPPA)
assert h_trial > h_c
D_c = 2 * np.arcsinh(1 / np.sqrt(h_c))
below, _ = relax(kick(pair(x, 2 * np.arcsinh(1 / np.sqrt(0.9 * h_c)), 1)),
                 LOCAL, d, 0.9 * h_c)
above, _ = relax(kick(pair(x, 2 * np.arcsinh(1 / np.sqrt(1.1 * h_c)), 1)),
                 LOCAL, d, 1.1 * h_c)
assert below[0].min() < -0.9 and abs(below[2]).max() < 0.01
assert above[0].min() > 0.99


# ---------- turning one isolated wall through the hard axis ----------
def hard_wall_energy(w):
    g = np.linspace(-25, 25, 20001)
    mx, mz = -np.tanh(g / w), 1 / np.cosh(g / w)
    s = g[1] - g[0]
    dens = np.gradient(mx, s)**2 + np.gradient(mz, s)**2 + 1 - mx**2 + KAPPA * mz**2
    return dens.sum() * s


top = minimize_scalar(hard_wall_energy, bounds=(0.1, 2), method="bounded").fun
assert abs(top / (4 * np.sqrt(1 + KAPPA)) - 1) < 1e-3
barrier = 4 * (np.sqrt(1 + KAPPA) - 1) * UNIT
kT = sc.k * TEMP / sc.e

# ---------- full nonlocal magnetostatics, no applied field ----------
bound = {}
for n, dx in ((512, 2.0), (1024, 1.0), (1024, 2.0)):
    start = kick(pair(mesh(n, dx) / DELTA, 60 / DELTA, 1))
    m, e = relax(start, nonlocal_kernel(n, dx), dx / DELTA, 0.0)
    assert m[0].min() < -0.9
    bound[n, dx] = (m, reversed_length(m, dx / DELTA) * DELTA, e * UNIT)
state, D_bound, E_bound = bound[512, 2.0]
squeeze = B_K / np.sinh(D_bound / (2 * DELTA))**2

ker = nonlocal_kernel(N, DX)
m, e = relax(kick(pair(x, 60 / DELTA, -1)), ker, d, 0.0)
assert m[0].min() > 0.99 and e < 1e-3
D_path = np.arange(10.0, 101.0, 10.0)
path = np.array([energy_gradient(pair(x, D / DELTA, -1).ravel(), ker, d, 0.0)[0]
                 for D in D_path]) * UNIT
assert np.all(np.diff(path) > 0)                   # downhill all the way in

# raise the field until the bound 360-degree wall is lost
last, field = 0.0, 40.0
while True:
    trial, _ = relax(kick(state), ker, d, field / B_K)
    if trial[0].min() > 0.9:
        break
    state, last = trial, field
    field += 20.0
    assert field < 800
assert trial[0].min() > 0.99
xf, xc = mesh(1024, 1.0), mesh(N, DX)
fine = np.array([np.interp(xf, xc, comp) for comp in state])
ker_f = nonlocal_kernel(1024, 1.0)
keep, _ = relax(kick(fine), ker_f, 1.0 / DELTA, max(last - 20, 0) / B_K)
lose, _ = relax(kick(fine), ker_f, 1.0 / DELTA, (field + 20) / B_K)
assert keep[0].min() < -0.9 and lose[0].min() > 0.99

# ---------- numbers for the text ----------
print(f"exchange stiffness A = {A*1e12:.1f} pJ/m (rough typical)")
print(f"magnetization M = {M/1e3:.0f} kA/m (rough typical)")
print(f"strip width = {WIDTH:.0f} nm, thickness = {THICK:.0f} nm")
print(f"demagnetizing factors: width {NY:.4f}, thickness {NZ:.4f}")
print(f"K = {K/1e3:.1f} kJ/m3, K_h = {KH/1e3:.1f} kJ/m3, kappa = {KAPPA:.3f}")
print(f"wall parameter Delta = {DELTA:.2f} nm")
print(f"dipolar exchange length = {np.sqrt(A/K_DIPOLE)*1e9:.2f} nm")
print(f"field scale 2K/M = {B_K:.1f} mT")
print(f"energy of two far walls 8 sqrt(AK) S = {8*UNIT:.3f} eV")
print("local model: D (nm), U_same (eV), U_opposite (eV), max angle opp. (deg)")
for D in (10, 20, 40, 60, 100):
    t = np.tanh(D / (2 * DELTA))
    ang = np.degrees(2 * np.arccos(1 / np.cosh(D / (2 * DELTA))))
    print(f"  {D:4d}  {8*UNIT/t:8.3f}  {8*UNIT*t:8.3f}  {ang:6.1f}")
print("local model: field (mT), separation D of same-sense pair (nm)")
for B in (1, 10, 50, 100, 200):
    print(f"  {B:4d}  {2*DELTA*np.arcsinh(np.sqrt(B_K/B)):7.2f}")
print("depth of out-of-plane mode divided by h:")
for h, r in ratios.items():
    print(f"  h = {h:g}: {r:.4f} (trial bound {trial_depth(h)/h:.4f})")
print(f"limit h_c = {h_c:.4f}, shift on doubled grid = {h_c_shift:.1e}")
print(f"limiting field, local model = {h_c*B_K:.1f} mT")
print(f"upper bound from trial function = {h_trial*B_K:.1f} mT")
print(f"2K_h/3M = {2*KH/(3*M)*1e3:.1f} mT, K_h/M = {KH/M*1e3:.1f} mT")
print(f"separation D at the limit = {D_c*DELTA:.2f} nm")
print(f"sense-reversal barrier of a lone wall, local model = {barrier:.3f} eV")
print(f"kT at {TEMP:.0f} K = {kT:.5f} eV, barrier/kT = {barrier/kT:.0f}")
print(f"nonlocal, zero field: bound 360-degree wall D = {D_bound:.2f} nm")
print(f"  its energy = {E_bound:.3f} eV")
print(f"  shift of D, mesh halved = {bound[1024, 1.0][1]-D_bound:+.3f} nm")
print(f"  shift of D, box doubled = {bound[1024, 2.0][1]-D_bound:+.3f} nm")
print(f"  shift of energy, mesh halved = {bound[1024, 1.0][2]-E_bound:+.4f} eV")
print(f"  local-model field giving the same D = {squeeze:.2f} mT")
print("nonlocal, opposite senses: energy on the closing path (eV)")
for D, e in list(zip(D_path, path))[::3]:
    print(f"  D = {D:.0f} nm: {e:.3f}")
print(f"nonlocal: 360-degree wall survives {last:.0f} mT, lost at {field:.0f} mT")
print("  halved mesh agrees within one further 20 mT step on either side")
print("verified")
```

Output:

```
exchange stiffness A = 13.0 pJ/m (rough typical)
magnetization M = 800 kA/m (rough typical)
strip width = 40 nm, thickness = 5 nm
demagnetizing factors: width 0.1425, thickness 0.8575
K = 57.3 kJ/m3, K_h = 287.5 kJ/m3, kappa = 5.019
wall parameter Delta = 15.06 nm
dipolar exchange length = 5.69 nm
field scale 2K/M = 143.2 mT
energy of two far walls 8 sqrt(AK) S = 8.618 eV
local model: D (nm), U_same (eV), U_opposite (eV), max angle opp. (deg)
    10    26.911     2.760    37.4
    20    14.836     5.007    71.0
    40     9.921     7.487   120.6
    60     8.946     8.303   148.9
   100     8.641     8.596   171.7
local model: field (mT), separation D of same-sense pair (nm)
     1    95.72
    10    61.49
    50    39.08
   100    30.55
   200    23.15
depth of out-of-plane mode divided by h:
  h = 0.01: 2.0597 (trial bound 2.0485)
  h = 0.1: 2.3357 (trial bound 2.2327)
  h = 1: 2.8316 (trial bound 2.5358)
  h = 10: 2.9804 (trial bound 2.6495)
  h = 1000: 2.9998 (trial bound 2.6665)
limit h_c = 1.7332, shift on doubled grid = 1.7e-06
limiting field, local model = 248.2 mT
upper bound from trial function = 277.6 mT
2K_h/3M = 239.6 mT, K_h/M = 359.4 mT
separation D at the limit = 21.11 nm
sense-reversal barrier of a lone wall, local model = 6.263 eV
kT at 300 K = 0.02585 eV, barrier/kT = 242
nonlocal, zero field: bound 360-degree wall D = 73.24 nm
  its energy = 11.317 eV
  shift of D, mesh halved = +0.058 nm
  shift of D, box doubled = -0.029 nm
  shift of energy, mesh halved = +0.0023 eV
  local-model field giving the same D = 4.50 mT
nonlocal, opposite senses: energy on the closing path (eV)
  D = 10 nm: 2.721
  D = 40 nm: 8.928
  D = 70 nm: 11.238
  D = 100 nm: 11.751
nonlocal: 360-degree wall survives 160 mT, lost at 180 mT
  halved mesh agrees within one further 20 mT step on either side
verified
```
